# How Far Capillary Pressure Fills a Dead-End Pore Against Trapped Gas: a numerical check

```python
# Result under test: a uniform dead-end pore with insoluble ideal gas,
# initially at p0, is filled isothermally to the fraction
#     x/L = 1 - p0 / (p_res + pc)
# p_res: outside liquid pressure; pc: capillary pressure;
# x: liquid volume / bore area; L: pore length; r: pore radius.
# SI units are used inside the program. Material inputs are rough values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.optimize import minimize_scalar, brentq

MPa, nm, us = 1e6, 1e-9, 1e-6
p0, p_res, pc = 0.1 * MPa, 0.1 * MPa, 10.0 * MPa
r, L, T = 2.0 * nm, 500.0 * nm, 298.15
gamma = 0.072            # surface tension of water, N/m
eta = 0.9e-3             # viscosity of water, Pa s
p_vap = 3.2e3            # vapour pressure of water, Pa
k_henry = 6.5e-6         # nitrogen in water, mol/(m3 Pa)
D = 2.0e-9               # nitrogen diffusivity in water, m2/s
B, C = -5e-6, 1.5e-9     # nitrogen virials, m3/mol and m6/mol2
heat_ratio = 1.4
molar_mass = 0.028       # nitrogen, kg/mol
RT = const.R * T
area = np.pi * r**2


def filled(p_start, p_outside, p_cap):
    return 1 - p_start / (p_outside + p_cap)


fraction = filled(p0, p_res, pc)
p_gas = p_res + pc
gas_length = L * (1 - fraction)


# Free energy from wall wetting, reservoir work and gas compression.
def energy_minimum(p_outside, p_cap):
    sphere_radius = 2 * gamma / p_cap
    cos_angle = r / sphere_radius

    def energy(s):
        wall = -2 * np.pi * r * gamma * cos_angle * s * L
        reservoir = -p_outside * area * s * L
        work = quad(lambda q: p0 / (1 - q), 0, s,
                    epsabs=1e-7, epsrel=1e-11, limit=200)[0]
        return (wall + reservoir + work * area * L) / (area * L * MPa)

    return minimize_scalar(energy, bounds=(0.0, 0.9999),
                           method="bounded", options={"xatol": 1e-10}).x


for outside, cap in ((0.1, 1.0), (0.1, 10.0), (2.0, 10.0), (0.1, 50.0)):
    found = energy_minimum(outside * MPa, cap * MPa)
    # A minimum located from energies is accurate to about sqrt(epsilon).
    assert abs(found - filled(p0, outside * MPa, cap * MPa)) < 2e-6
fraction_energy = energy_minimum(p_res, pc)


# Curvature of the free energy, by finite difference of its closed form.
def closed_energy(s):
    return -(p_res + pc) * s - p0 * np.log(1 - s)


step = 1e-5
curvature = (closed_energy(fraction + step) - 2 * closed_energy(fraction)
             + closed_energy(fraction - step)) / step**2
assert abs(curvature / (p0 / (1 - fraction)**2) - 1) < 1e-4

# Mean speed of tube flow from the shear balance: factor 1/8.
mean_speed_factor = dblquad(lambda a, rho: 2 * rho * a / 2,
                            0, 1, lambda rho: rho, lambda rho: 1)[0]
assert abs(mean_speed_factor - 1 / 8) < 1e-9

# Filling dynamics for the squared filled fraction.
time_unit = eta * L**2 / (mean_speed_factor * r**2 * pc)


def flow(t, y):
    s = min(np.sqrt(max(y[0], 0.0)), 0.99999)
    return [2 * (p_gas - p0 / (1 - s)) / pc]


t98 = quad(lambda s: s * pc / (p_gas - p0 / (1 - s)), 0, 0.98)[0]
run = solve_ivp(flow, (0, 1.0), [0.0], max_step=1e-3,
                rtol=1e-9, atol=1e-12, dense_output=True)
fraction_flow = np.sqrt(run.y[0, -1])
assert run.success and abs(fraction_flow - fraction) < 1e-6
assert abs(np.sqrt(run.sol(t98)[0]) - 0.98) < 1e-5
fill_time = t98 * time_unit

# Thermal distribution of the gas length, in units of the Boyle length.
number = p0 * area * L / (const.k * T)


def weight(u):
    return np.exp(number * (np.log(u) - u + 1))


norm, first, second = [quad(lambda u: u**m * weight(u), 1e-9, 3,
                            points=[1.0], limit=200)[0] for m in range(3)]
mean_u = first / norm
spread_u = np.sqrt(second / norm - mean_u**2)
assert abs(mean_u - (number + 1) / number) < 1e-6
assert abs(spread_u - np.sqrt(number + 1) / number) < 1e-6
spread_fraction = spread_u * (1 - fraction)

# Compression without heat exchange: integrate the energy balance.
fraction_adiabatic = 1 - (p0 / p_gas)**(1 / heat_ratio)
heat = solve_ivp(lambda l, y: [-(heat_ratio - 1) * y[0] / l],
                 (1, 1 - fraction_adiabatic), [1.0], rtol=1e-10, atol=1e-12)
pressure_ratio = heat.y[0, -1] / (1 - fraction_adiabatic)
assert abs(pressure_ratio / (p_gas / p0) - 1) < 1e-6
assert fraction_adiabatic < fraction
mean_speed = np.sqrt(8 * RT / (np.pi * molar_mass))
crossing_time = 2 * r / mean_speed
assert crossing_time < 1e-3 * fill_time

# Narrow cone with its tip at the closed end; pc holds at final meniscus.
fraction_cone = brentq(
    lambda s: 3 * quad(lambda z: (1 - z)**2, s, 1)[0] - p0 / p_gas, 0, 0.999)
assert abs(fraction_cone - (1 - (p0 / p_gas)**(1 / 3))) < 1e-8

# Meniscus shape: distance of its rim ahead of the volume-based length.
sphere = 2 * gamma / pc
angle = np.degrees(np.arccos(r / sphere))
depth = sphere - np.sqrt(sphere**2 - r**2)
cap_volume = np.pi * depth**2 * (3 * sphere - depth) / 3
cap_scaled = quad(lambda q: 2 * np.pi * q * (
    np.sqrt((sphere / r)**2 - q**2) - np.sqrt((sphere / r)**2 - 1)), 0, 1)[0]
assert abs(cap_scaled * r**3 / cap_volume - 1) < 1e-6
rim_lead = cap_volume / area

# Vapour, gas imperfection and uncertainty of the capillary pressure.
fraction_vapour = 1 - p0 / (p_gas - p_vap)


def virial_pressure(density):
    return RT * density * (1 + B * density + C * density**2)


def gas_density(pressure):
    ideal = pressure / RT
    return brentq(lambda d: (virial_pressure(d) - pressure) / pressure,
                  0.5 * ideal, 1.5 * ideal)


density_end = gas_density(p_gas)
compressibility = p_gas / (RT * density_end)
fraction_real_gas = 1 - gas_density(p0) / density_end
fraction_low = filled(p0, p_res, 0.8 * pc)
fraction_high = filled(p0, p_res, 1.2 * pc)
for other in (fraction_vapour, fraction_real_gas, fraction_low, fraction_high):
    assert abs(other - fraction) < 0.003

# Dissolution into a liquid column of length L, saturated at p0 at first.
# Scaled excess concentration: 0 at the mouth, 1 at the meniscus.
capacity = k_henry * RT * pc / p0
gas_amount = 1 / capacity
dissolve_bound = gas_amount * L**2 / D
cells = 100
dx = 1 / cells
dt = 0.4 * dx**2
conc = np.zeros(cells + 1)
conc[-1] = 1.0
outflow, tau, uptake = 0.0, 0.0, 0.0
while uptake < gas_amount and tau < 5:
    outflow += dt * conc[1] / dx
    conc[1:-1] += dt / dx**2 * (conc[2:] - 2 * conc[1:-1] + conc[:-2])
    tau += dt
    uptake = dx * (conc.sum() - 0.5 * (conc[0] + conc[-1])) + outflow
modes = np.arange(1, 2001)
series_uptake = tau + 2 * np.sum(
    (1 - np.exp(-(modes * np.pi)**2 * tau)) / (modes * np.pi)**2)
# One percent allows for the finite grid and the cut series.
assert abs(series_uptake / gas_amount - 1) < 0.01
dissolve_time = tau * L**2 / D
assert 0 < dissolve_time < dissolve_bound


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Initial gas pressure", p0 / MPa, "MPa")
show("Outside liquid pressure", p_res / MPa, "MPa")
show("Capillary pressure", pc / MPa, "MPa")
show("Pore radius", r / nm, "nm")
show("Pore length", L / nm, "nm")
show("Temperature", T, "K")
show("Surface tension (rough)", gamma, "N/m")
show("Viscosity (rough)", eta * 1e3, "mPa s")
show("Vapour pressure (rough)", p_vap / 1e3, "kPa")
show("Henry solubility (rough)", k_henry, "mol/(m3 Pa)")
show("Gas diffusivity in water (rough)", D, "m2/s")
show("Second virial (rough)", B * 1e6, "cm3/mol")
show("Third virial (rough)", C * 1e12, "cm6/mol2")
show("Heat capacity ratio", heat_ratio)
show("Molar mass of nitrogen (rough)", molar_mass * 1e3, "g/mol")
show("Meniscus sphere radius", sphere / nm, "nm")
show("Contact angle", angle, "degrees", 4)
show("Final gas pressure", p_gas / MPa, "MPa")
show("Filled fraction, formula", fraction, digits=6)
show("Filled fraction, energy minimum", fraction_energy, digits=6)
show("Filled fraction, end of flow", fraction_flow, digits=6)
show("Filled percentage", 100 * fraction, "%", 4)
show("Filled length", fraction * L / nm, "nm")
show("Remaining gas length", gas_length / nm, "nm", 4)
show("Fraction if outside pressure left out", 1 - p0 / pc)
show("Energy curvature d2(F/L)/d(x/L)2", curvature / MPa, "MPa", 4)
show("Time to fill 98 percent", fill_time / us, "us", 3)
show("Gas flight time across pore", crossing_time * 1e12, "ps", 3)
show("Filled fraction, no heat exchange", fraction_adiabatic, digits=4)
show("Filled length fraction, cone", fraction_cone, digits=4)
show("Number of trapped molecules", number, digits=3)
show("Thermal spread of filled fraction", spread_fraction, digits=2)
show("Meniscus rim lead", rim_lead / nm, "nm", 2)
show("Rim lead / pore length", rim_lead / L, digits=2)
show("Filled fraction with vapour", fraction_vapour, digits=6)
show("Compressibility factor at end", compressibility, digits=4)
show("Filled fraction, virial gas", fraction_real_gas, digits=6)
show("Filled fraction, pc 20% lower", fraction_low, digits=4)
show("Filled fraction, pc 20% higher", fraction_high, digits=4)
show("Dissolving capacity / trapped gas", capacity, digits=3)
show("Upper bound on dissolution time", dissolve_bound / us, "us", 2)
show("Dissolution time, diffusion grid", dissolve_time / us, "us", 2)
show("Dissolution time / filling time", dissolve_time / fill_time, digits=2)
print("success")
```

Output:

```
Initial gas pressure: 0.1 MPa
Outside liquid pressure: 0.1 MPa
Capillary pressure: 10 MPa
Pore radius: 2 nm
Pore length: 500 nm
Temperature: 298.15 K
Surface tension (rough): 0.072 N/m
Viscosity (rough): 0.9 mPa s
Vapour pressure (rough): 3.2 kPa
Henry solubility (rough): 6.5e-06 mol/(m3 Pa)
Gas diffusivity in water (rough): 2e-09 m2/s
Second virial (rough): -5 cm3/mol
Third virial (rough): 1500 cm6/mol2
Heat capacity ratio: 1.4
Molar mass of nitrogen (rough): 28 g/mol
Meniscus sphere radius: 14.4 nm
Contact angle: 82.02 degrees
Final gas pressure: 10.1 MPa
Filled fraction, formula: 0.990099
Filled fraction, energy minimum: 0.990099
Filled fraction, end of flow: 0.990099
Filled percentage: 99.01 %
Filled length: 495.05 nm
Remaining gas length: 4.95 nm
Fraction if outside pressure left out: 0.99
Energy curvature d2(F/L)/d(x/L)2: 1020 MPa
Time to fill 98 percent: 23 us
Gas flight time across pore: 8.42 ps
Filled fraction, no heat exchange: 0.963
Filled length fraction, cone: 0.7853
Number of trapped molecules: 153
Thermal spread of filled fraction: 0.0008
Meniscus rim lead: 0.07 nm
Rim lead / pore length: 0.00014
Filled fraction with vapour: 0.990096
Compressibility factor at end: 1.004
Filled fraction, virial gas: 0.990053
Filled fraction, pc 20% lower: 0.9877
Filled fraction, pc 20% higher: 0.9917
Dissolving capacity / trapped gas: 1.61
Upper bound on dissolution time: 78 us
Dissolution time, diffusion grid: 37 us
Dissolution time / filling time: 1.6
success
```
